# When an ENDOR Pair Is Centred on Half the Hyperfine Coupling: a program that tests the result

```python
"""ENDOR lines of one electron spin 1/2 and one nuclear spin 1/2.

Result under test: with isotropic coupling A and signed nuclear Larmor
frequency nu_n, the lines lie at |nu_n - m A|, m = +1/2 and -1/2.
For |A| < 2|nu_n| their centre is |nu_n| and their splitting |A|;
for |A| > 2|nu_n| their centre is |A|/2 and their splitting about 2|nu_n|,
the latter only while A^2/(4 nu_e) is small compared with |nu_n|.

Hamiltonian in MHz: nu_e Sz - nu_n Iz + S.D.I
  nu_e = g mu_B B/h, nu_n = g_n mu_N B/h (negative for 29Si)
  D = A 1 + T (3 n n^T - 1), n at angle theta to the field
The reference side is always the diagonalized 4 x 4 matrix.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

MU_B = const.physical_constants["Bohr magneton"][0]
MU_N = const.physical_constants["nuclear magneton"][0]
H_PLANCK = const.h
K_B = const.k

G_E = 2.005       # rounded g factor of a silicon dangling bond
G_N = -1.11       # rounded nuclear g factor of 29Si
A_ISO = 10.0      # MHz
B_MAIN = 0.35     # T

PAULI_HALF = [0.5 * np.array([[0, 1], [1, 0]], complex),
              0.5 * np.array([[0, -1j], [1j, 0]], complex),
              0.5 * np.array([[1, 0], [0, -1]], complex)]
S = [np.kron(p, np.eye(2)) for p in PAULI_HALF]
I = [np.kron(np.eye(2), p) for p in PAULI_HALF]


def larmor(field, g_e=G_E):
    """Electron and signed nuclear Larmor frequencies in MHz."""
    return (g_e * MU_B * field / H_PLANCK / 1e6,
            G_N * MU_N * field / H_PLANCK / 1e6)


def solve(field, a_iso, t_dip=0.0, theta=0.0, g_e=G_E):
    """Energies, vectors and signed nuclear frequencies (f_plus, f_minus)."""
    nu_e, nu_n = larmor(field, g_e)
    n = np.array([np.sin(theta), 0.0, np.cos(theta)])
    tensor = a_iso * np.eye(3) + t_dip * (3 * np.outer(n, n) - np.eye(3))
    ham = nu_e * S[2] - nu_n * I[2]
    for j in range(3):
        for k in range(3):
            ham = ham + tensor[j, k] * S[j] @ I[k]
    energy, vec = np.linalg.eigh(ham)
    iz = np.real(np.einsum("ia,ij,ja->a", vec.conj(), I[2], vec))
    pairs = []
    for first, second in ((2, 3), (0, 1)):   # upper, lower electron manifold
        up, down = (first, second) if iz[first] > iz[second] else (second, first)
        pairs.append((up, down))
    signed = np.array([energy[u] - energy[d] for u, d in pairs])
    return energy, vec, signed, pairs


def lines(field, a_iso, **options):
    """Sorted positive ENDOR frequencies from diagonalization."""
    return np.sort(np.abs(solve(field, a_iso, **options)[2]))


# First-order line rule, exact signed frequencies, centre and splitting.
for field in (0.30, 0.35, 1.2, 3.4):
    for a in (-40.0, -10.0, 2.0, 10.0, 40.0):
        nu_e, nu_n = larmor(field)
        signed = solve(field, a)[2]
        low, high = np.sort(np.abs(signed))
        delta = (np.hypot(nu_e + nu_n, a) - (nu_e + nu_n)) / 2
        second_order = a**2 / (4 * (nu_e + nu_n))
        rule = np.sort(np.abs([nu_n - a / 2, nu_n + a / 2]))
        assert np.allclose([low, high], rule, atol=1.01 * second_order + 1e-8)
        assert np.allclose(signed, [a/2 - nu_n - delta, -a/2 - nu_n - delta],
                           atol=1e-7, rtol=0)
        assert abs(delta - second_order) < 1e-4 * second_order + 1e-9
        if abs(a) > 2 * abs(nu_n):
            assert abs((low + high) / 2 - abs(a) / 2) < 1e-7
            assert abs(high - low - 2 * abs(nu_n + delta)) < 1e-7
        else:
            assert abs((low + high) / 2 - abs(nu_n + delta)) < 1e-7
            assert abs(high - low - abs(a)) < 1e-7

# The sign of A exchanges the manifolds but not the set of frequencies.
signed_pos = solve(B_MAIN, A_ISO)[2]
signed_neg = solve(B_MAIN, -A_ISO)[2]
assert np.allclose(signed_pos, signed_neg[::-1], atol=1e-7, rtol=0)
assert abs(signed_pos[0] - signed_neg[0]) > 1.0

# Motion of the lines with field in the two regimes.
step = 0.01
move_strong = lines(B_MAIN + step, A_ISO) - lines(B_MAIN - step, A_ISO)
move_weak = lines(1.2 + step, A_ISO) - lines(1.2 - step, A_ISO)
assert move_strong[0] < 0 < move_strong[1]
assert abs(move_strong.sum()) < 1e-7
assert np.all(move_weak > 0)

# Field at which one line passes through zero frequency.
fold_field = brentq(lambda b: solve(b, A_ISO)[2][1], 0.3, 1.2, xtol=1e-9)
fold_rule = A_ISO / (2 * abs(larmor(1.0)[1]))
assert abs(fold_field - fold_rule) < 5e-4   # second-order shift is neglected

# Transverse rf matrix elements relative to those of a bare nucleus.
nu_e, nu_n = larmor(B_MAIN)
energy, vec, signed, pairs = solve(B_MAIN, A_ISO)
rf_operator = nu_e * S[0] - nu_n * I[0]
j_y = S[1] + I[1]
enhancement = []
for (up, down), freq in zip(pairs, signed):
    element = abs(vec[:, up].conj() @ rf_operator @ vec[:, down])
    j_element = abs(vec[:, up].conj() @ j_y @ vec[:, down])
    assert abs(element - abs(freq) * j_element) < 1e-7
    assert abs(j_element - 0.5) < 1e-3
    enhancement.append(element / (abs(nu_n) / 2))
    assert abs(enhancement[-1] / abs(freq / nu_n) - 1) < 2e-3

# Axial dipolar part: secular formula against full diagonalization.
T_DIP = 1.0
for degrees in (0, 30, 45, 70, 90):
    theta = np.radians(degrees)
    along = A_ISO + T_DIP * (3 * np.cos(theta)**2 - 1)
    across = 3 * T_DIP * np.sin(theta) * np.cos(theta)
    formula = np.sort([np.hypot(m * along - nu_n, m * across)
                       for m in (0.5, -0.5)])
    # flip-flop terms left out of the formula shift lines by a few kHz
    assert np.allclose(formula, lines(B_MAIN, A_ISO, t_dip=T_DIP, theta=theta),
                       atol=0.01, rtol=0)

low, high = lines(B_MAIN, A_ISO)
rule = np.sort(np.abs([nu_n - A_ISO / 2, nu_n + A_ISO / 2]))
delta = (np.hypot(nu_e + nu_n, A_ISO) - (nu_e + nu_n)) / 2
print(f"input: g = {G_E}, g_n(29Si) = {G_N}")
print(f"input: A = {A_ISO:.1f} MHz, B = {B_MAIN:.2f} T")
print(f"A as electron field splitting = "
      f"{A_ISO*1e6*H_PLANCK/(G_E*MU_B)*1e3:.3f} mT")
print(f"electron Larmor frequency = {nu_e:.1f} MHz")
print(f"signed nuclear Larmor frequency = {nu_n:.4f} MHz")
print(f"2|nu_n| = {2*abs(nu_n):.4f} MHz, A/2 = {A_ISO/2:.4f} MHz")
print("four exact levels (MHz):", " ".join(f"{e:.4f}" for e in energy))
print(f"signed frequency, m=+1/2: {signed[0]:.4f} MHz")
print(f"signed frequency, m=-1/2: {signed[1]:.4f} MHz")
print(f"first-order lines: {rule[0]:.4f} and {rule[1]:.4f} MHz")
print(f"exact lines: {low:.4f} and {high:.4f} MHz")
print(f"exact centre = {(low+high)/2:.4f} MHz")
print(f"exact splitting = {high-low:.4f} MHz")
print(f"second-order shift delta = {delta*1e3:.3f} kHz")
false_larmor = (low + high) / 2
false_g = false_larmor * 1e6 * H_PLANCK / (MU_N * B_MAIN)
print(f"weak-coupling misreading: Larmor {false_larmor:.3f} MHz, "
      f"A {high-low:.3f} MHz")
print(f"misread |g_n| = {false_g:.3f}, true |g_n| = {abs(G_N):.3f}")
for field, a in ((0.30, A_ISO), (1.2, A_ISO), (B_MAIN, 2.0)):
    pair = lines(field, a)
    print(f"B={field:.2f} T, A={a:.1f} MHz: |nu_n|={abs(larmor(field)[1]):.3f},"
          f" lines {pair[0]:.3f}, {pair[1]:.3f},"
          f" centre {pair.mean():.3f} MHz")
print(f"folding field for A = 10 MHz: exact {fold_field:.4f} T, "
      f"first order {fold_rule:.4f} T")
print(f"rf amplitude enhancement, upper line = {max(enhancement):.3f}")
print(f"rf amplitude enhancement, lower line = {min(enhancement):.3f}")
print(f"upper/lower rf amplitude ratio = "
      f"{max(enhancement)/min(enhancement):.2f}")
print(f"assumed dipolar part T = {T_DIP:.1f} MHz")
for degrees in (0, 45, 90):
    pair = lines(B_MAIN, A_ISO, t_dip=T_DIP, theta=np.radians(degrees))
    print(f"theta={degrees} deg: lines {pair[0]:.3f}, {pair[1]:.3f}, "
          f"centre {pair.mean():.3f} MHz")
g_low, g_high = 2.001, 2.009
field_low_g = B_MAIN * G_E / g_low
field_high_g = B_MAIN * G_E / g_high
g_shift = np.max(np.abs(lines(field_low_g, A_ISO, g_e=g_low)
                        - lines(field_high_g, A_ISO, g_e=g_high)))
print(f"g range {g_low} to {g_high}, fixed microwave frequency: "
      f"line shift {g_shift*1e3:.1f} kHz")
for temperature in (10.0, 300.0):
    polarization = np.tanh(H_PLANCK * nu_e * 1e6 / (2 * K_B * temperature))
    print(f"electron polarization at {temperature:.0f} K = "
          f"{100*polarization:.3f} percent")
print("finished without a failed check")
```

Running it gives:

```
input: g = 2.005, g_n(29Si) = -1.11
input: A = 10.0 MHz, B = 0.35 T
A as electron field splitting = 0.356 mT
electron Larmor frequency = 9821.9 MHz
signed nuclear Larmor frequency = -2.9614 MHz
2|nu_n| = 5.9228 MHz, A/2 = 5.0000 MHz
four exact levels (MHz): -4911.9543 -4909.9131 4906.9543 4914.9131
signed frequency, m=+1/2: 7.9588 MHz
signed frequency, m=-1/2: -2.0412 MHz
first-order lines: 2.0386 and 7.9614 MHz
exact lines: 2.0412 and 7.9588 MHz
exact centre = 5.0000 MHz
exact splitting = 5.9177 MHz
second-order shift delta = 2.546 kHz
weak-coupling misreading: Larmor 5.000 MHz, A 5.918 MHz
misread |g_n| = 1.874, true |g_n| = 1.110
B=0.30 T, A=10.0 MHz: |nu_n|=2.538, lines 2.465, 7.535, centre 5.000 MHz
B=1.20 T, A=10.0 MHz: |nu_n|=10.153, lines 5.153, 15.153, centre 10.153 MHz
B=0.35 T, A=2.0 MHz: |nu_n|=2.961, lines 1.961, 3.961, centre 2.961 MHz
folding field for A = 10 MHz: exact 0.5911 T, first order 0.5909 T
rf amplitude enhancement, upper line = 2.689
rf amplitude enhancement, lower line = 0.689
upper/lower rf amplitude ratio = 3.90
assumed dipolar part T = 1.0 MHz
theta=0 deg: lines 3.041, 8.959, centre 6.000 MHz
theta=45 deg: lines 2.411, 8.243, centre 5.327 MHz
theta=90 deg: lines 1.541, 7.459, centre 4.500 MHz
g range 2.001 to 2.009, fixed microwave frequency: line shift 11.8 kHz
electron polarization at 10 K = 2.356 percent
electron polarization at 300 K = 0.079 percent
finished without a failed check
```
